# Choosing the spin-torque amplitude for steady precession of a biaxial macrospin: a program that tests the result

```python
"""
Result under test: a biaxial macrospin with energy per moment
    e(m) = (Bd*mz^2 - Bk*mx^2)/2          [tesla]
precesses steadily at energy e, for weak damping, when the spin-torque field is
    b(e) = alpha * (loss integral) / (work integral)
over the conservative orbit of energy e; elliptic closed forms are also tested.
Symbols: m unit magnetization, B = -de/dm, alpha Gilbert damping,
p = (PX, 0, PZ) polarizer direction, b spin-torque field in tesla,
GAMMA gyromagnetic ratio in rad/(ns T). Time is in ns, frequency in GHz.
Equation of motion:
    dm/dt = -GAMMA m x B + alpha m x dm/dt + GAMMA b m x (p x m)
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, newton
from scipy.special import ellipk, ellipe

GAMMA = const.physical_constants["electron gyromag. ratio"][0] * 1e-9
TILT = math.radians(20.0)
PX, PZ = -math.cos(TILT), math.sin(TILT)
BK, BD, ALPHA = 0.05, 0.80, 0.01
MS, THICK, LONG, SHORT = 8.0e5, 3e-9, 100e-9, 50e-9
ETA, TEMP = 0.4, 300.0
AREA = math.pi * LONG * SHORT / 4
DENSITY_PER_TESLA = 2 * const.e * MS * THICK / (const.hbar * ETA)  # A/m^2/T
MA_PER_TESLA = DENSITY_PER_TESLA * AREA * 1e3


def llg_rate(m, b, alpha, bk, bd, noise=(0.0, 0.0, 0.0)):
    """Explicit dm/dt; works for floats and for arrays of macrospins."""
    x, y, z = m
    bx, by, bz = bk * x + noise[0], noise[1], -bd * z + noise[2]
    ux, uz = bx - alpha * b * PX, bz - alpha * b * PZ
    qx, qy, qz = alpha * bx + b * PX, alpha * by, alpha * bz + b * PZ
    s = x * qx + y * qy + z * qz
    g = GAMMA / (1 + alpha * alpha)
    return (g * (z * by - y * uz + qx - x * s),
            g * (x * uz - z * ux + qy - y * s),
            g * (y * ux - x * by + qz - z * s))


def one_turn(theta, b=0.0, alpha=0.0, bk=BK, bd=BD, asym=0.0):
    """Integrate from (cos theta, 0, sin theta) until my falls through 0 again.
    Returns new angle, period, mean energy, loss integral, work integral."""
    def rate(_, state):
        x, y, z = state[:3].tolist()
        bx, bz = bk * x, -bd * z
        along = x * PX + z * PZ
        loss = (y * bz)**2 + (z * bx - x * bz)**2 + (y * bx)**2
        work = -(bx * PX + bz * PZ - along * (x * bx + z * bz))
        return [*llg_rate((x, y, z), b, alpha, bk, bd),
                0.5 * (bd * z * z - bk * x * x), loss,
                work / (1 + asym * along)]

    state = np.array([math.cos(theta), 0.0, math.sin(theta), 0.0, 0.0, 0.0])
    period = 0.0
    for direction in (1, -1):          # half a turn each
        def hit(_, s):
            return s[1]
        hit.terminal, hit.direction = True, direction
        sol = solve_ivp(rate, (0, 60 / (GAMMA * math.sqrt(bk * bd))), state,
                        method="DOP853", events=hit, rtol=1e-11, atol=1e-12)
        state = sol.y_events[0][0]
        period += sol.t_events[0][0]
    return (math.atan2(state[2], state[0]), period, state[3] / period,
            state[4], state[5])


def closed_form(e, bk=BK, bd=BD):
    """Elliptic formulas: (b/alpha in tesla, frequency in GHz)."""
    proj = -PX
    if e > 0:
        bk, bd, e, proj = bd, bk, -e, PZ
    k2 = bd * (bk + 2 * e) / (bk * (bd - 2 * e))
    big_k, big_e = ellipk(k2), ellipe(k2)
    drive = (2 / math.pi * math.sqrt((bd - 2 * e) * (bd + bk))
             * (bk * big_e + 2 * e * big_k) / (bk + 2 * e) / proj)
    return drive, GAMMA * math.sqrt(bk * (bd - 2 * e)) / (4 * big_k)


def drive_slope(e, bk=BK, bd=BD, h=1e-5):
    return (closed_form(e + h, bk, bd)[0]
            - closed_form(e - h, bk, bd)[0]) / (2 * h)


def section_angle(e, bk=BK, bd=BD):
    return math.asin(math.sqrt((2 * e + bk) / (bk + bd)))


def limit_cycle(e, alpha, bk=BK, bd=BD):
    """Periodic orbit of the full damped, driven equation, by shooting."""
    b = alpha * closed_form(e, bk, bd)[0]
    guess = section_angle(e, bk, bd)
    theta = newton(lambda q: one_turn(q, b, alpha, bk, bd)[0] - q,
                   guess, x1=1.01 * guess, tol=1e-7)
    return b, theta, one_turn(theta, b, alpha, bk, bd)


def rk4_step(m, dt, *args):
    k1 = np.array(llg_rate(m, *args))
    k2 = np.array(llg_rate(m + 0.5 * dt * k1, *args))
    k3 = np.array(llg_rate(m + 0.5 * dt * k2, *args))
    k4 = np.array(llg_rate(m + dt * k3, *args))
    m = m + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    return m / np.sqrt((m * m).sum(axis=0))


# --- explicit rate satisfies the implicit Gilbert equation
rng = np.random.default_rng(1)
p_vec = np.array([PX, 0.0, PZ])
for _ in range(5):
    m = rng.normal(size=3)
    m /= np.linalg.norm(m)
    v = np.array(llg_rate(m, 0.03, 0.2, BK, BD))
    field = np.array([BK * m[0], 0.0, -BD * m[2]])
    right = (-GAMMA * np.cross(m, field) + 0.2 * np.cross(m, v)
             + GAMMA * 0.03 * np.cross(m, np.cross(p_vec, m)))
    assert np.allclose(v, right, rtol=1e-10, atol=1e-10)

print(f"Bk = {BK*1e3:.0f} mT, Bd = {BD*1e3:.0f} mT, alpha = {ALPHA}, "
      f"tilt = {math.degrees(TILT):.0f} deg")
print(f"Ms = {MS/1e3:.0f} kA/m, ellipse {LONG*1e9:.0f} x {SHORT*1e9:.0f} nm, "
      f"thickness {THICK*1e9:.0f} nm, eta = {ETA}")
print(f"gyromagnetic ratio = {GAMMA:.2f} rad/(ns T)")
print(f"area = {AREA*1e18:.0f} nm2, current per torque field = "
      f"{MA_PER_TESLA*1e-3:.5f} mA/mT")

# --- conservative orbits against elliptic formulas
print("Orbit integration: e, loss integral, work integral, b, current, f")
for e in (-0.020, -0.0125, -0.005, 0.020, 0.100, 0.300):
    _, period, mean_e, loss, work = one_turn(section_angle(e))
    drive, freq = closed_form(e)
    assert abs(mean_e / e - 1) < 1e-7
    assert abs(loss / work / drive - 1) < 1e-6
    assert abs(period * freq - 1) < 1e-7
    b = ALPHA * loss / work
    print(f"  {e*1e3:6.1f} mT  {loss:.4e} T2 ns  {work:.4e} T ns  "
          f"{b*1e3:.3f} mT  {b*MA_PER_TESLA:.4f} mA  {1/period:.3f} GHz")

# --- end-point currents and monotonic rise
b_onset = ALPHA * (BK + BD / 2) / -PX
b_sep_in = 2 * ALPHA / math.pi * math.sqrt(BD * (BD + BK)) / -PX
b_sep_out = 2 * ALPHA / math.pi * math.sqrt(BK * (BD + BK)) / PZ
b_top = ALPHA * (BD + BK / 2) / PZ
for e, b in ((-BK / 2 + 1e-7, b_onset), (-1e-9, b_sep_in),
             (1e-9, b_sep_out), (BD / 2 - 1e-6, b_top)):
    assert abs(ALPHA * closed_form(e)[0] / b - 1) < 1e-4
for grid in (np.linspace(-0.0249, -1e-5, 200), np.linspace(1e-5, 0.399, 200)):
    assert np.all(np.diff([closed_form(e)[0] for e in grid]) > 0)
for name, b in (("in-plane onset", b_onset), ("separatrix from below", b_sep_in),
                ("separatrix from above", b_sep_out), ("energy maximum", b_top)):
    print(f"{name}: b = {b*1e3:.3f} mT, I = {b*MA_PER_TESLA:.4f} mA, "
          f"J = {b*DENSITY_PER_TESLA*1e-4:.3e} A/cm2")
print(f"separatrix/onset current ratio, in-plane = {b_sep_in/b_onset:.4f}")

# --- error of the weak-damping law falls as alpha squared
for e in (-0.0125, 0.060):
    errors = []
    for alpha in (0.008, 0.004):
        b, _, turn = limit_cycle(e, alpha)
        drive, freq = closed_form(turn[2])
        errors.append(alpha * drive / b - 1)
        assert abs(errors[-1]) < 0.02 and abs(freq * turn[1] - 1) < 0.02
    ratio = errors[0] / errors[1]
    assert 3.2 < ratio < 4.8
    print(f"shooting near e = {e*1e3:.1f} mT: current error {errors[0]:.2e} "
          f"(alpha 0.008), {errors[1]:.2e} (0.004), ratio {ratio:.2f}")

# --- stability: return-map multiplier against slope of b(e)
for e, bk in ((-0.0125, BK), (0.060, BK), (-0.100, 0.40)):
    alpha, h = 0.002, 1e-3
    b, theta, turn = limit_cycle(e, alpha, bk)
    multiplier = (one_turn(theta + h, b, alpha, bk)[0]
                  - one_turn(theta - h, b, alpha, bk)[0]) / (2 * h)
    work = one_turn(section_angle(turn[2], bk), bk=bk)[4]
    predicted = math.exp(-GAMMA * work * alpha * drive_slope(turn[2], bk))
    assert abs(math.log(multiplier) / math.log(predicted) - 1) < 0.04
    assert (multiplier < 1) == (drive_slope(turn[2], bk) > 0)
    print(f"multiplier (alpha 0.002, Bk {bk*1e3:.0f} mT, e {e*1e3:.1f} mT): "
          f"direct {multiplier:.5f}, predicted {predicted:.5f}")

# --- direct time integration of a current sweep at the example's damping
ratios = np.round(np.arange(0.96, 1.205, 0.01), 2)
out_energies = (0.020, 0.060, 0.120)
n_in = len(ratios)
b_all = np.concatenate([ratios * b_onset,
                        [ALPHA * closed_form(e)[0] for e in out_energies],
                        [1.05 * b_onset]])
start = np.array([section_angle(-0.015)] * n_in + [section_angle(0.04)] * 4)
m = np.array([np.cos(start), 0 * start, np.sin(start)])
DT, STEPS, KEEP = 0.004, 25000, 5000
history = np.empty((KEEP, 3, len(b_all)))
for step in range(STEPS):
    m = rk4_step(m, DT, b_all, ALPHA, BK, BD)
    if step >= STEPS - KEEP:
        history[step - STEPS + KEEP] = m
energy = 0.5 * (BD * history[:, 2]**2 - BK * history[:, 0]**2)


def measure(j):
    """Mean energy and frequency over whole turns of the recorded tail."""
    y = history[:, 1, j]
    i = np.where((y[:-1] > 0) & (y[1:] <= 0))[0]
    t = (i + y[i] / (y[i] - y[i + 1])) * DT
    return energy[i[0]:i[-1], j].mean(), (len(i) - 1) / (t[-1] - t[0])


def column(r):
    return int(np.argmin(abs(ratios - r)))


assert energy[:, column(0.96)].max() < -BK / 2 + 0.002   # dies below onset
print(f"time integration of {STEPS*DT:.0f} ns, alpha {ALPHA}: I, mean e, "
      "f, f predicted, I predicted/I")
for j in [column(1.03), column(1.05), n_in, n_in + 1, n_in + 2, n_in + 3]:
    mean_e, freq = measure(j)
    assert (mean_e < 0) == (j < n_in) and mean_e > -0.020
    drive, freq_pred = closed_form(mean_e)
    quotient = ALPHA * drive / b_all[j]
    assert abs(quotient - 1) < 0.02 and abs(freq / freq_pred - 1) < 0.02
    print(f"  {b_all[j]*MA_PER_TESLA:.4f} mA  {mean_e*1e3:.2f} mT  "
          f"{freq:.3f} GHz  {freq_pred:.3f} GHz  {quotient:.4f}")

stays = history[:, 0, :n_in].min(axis=0) > 0
escape = ratios[~stays].min()
swing = math.pi / 2 * PZ * math.sqrt(BD / (BD + BK))
e_escape = brentq(lambda e: e + swing * ALPHA * closed_form(e)[0], -0.02, -1e-7)
escape_pred = ALPHA * closed_form(e_escape)[0] / b_onset
assert abs(escape - escape_pred) < 0.04 and escape < b_sep_in / b_onset + 0.01
print(f"escape from the well: first at I/I_onset = {escape:.2f} (step 0.01); "
      f"estimate {escape_pred:.3f} at e = {e_escape*1e3:.2f} mT")
print(f"after escape at I/I_onset = {ratios[-1]:.2f}: mean mx = "
      f"{history[:, 0, n_in-1].mean():.3f}, mean mz = "
      f"{history[:, 2, n_in-1].mean():.3f}")

# --- thermal spread of the precession energy
kt_field = const.k * TEMP / (MS * AREA * THICK)


def thermal_spread(e):
    return math.sqrt(kt_field * closed_form(e)[0] / drive_slope(e))


e_hot, spins, per_turn = 0.100, 500, 32
drive, freq = closed_form(e_hot)
dt = 1 / (per_turn * freq)
m = np.repeat(np.array([[math.cos(section_angle(e_hot))], [0.0],
                        [math.sin(section_angle(e_hot))]]), spins, axis=1)
noise_rms = math.sqrt(2 * ALPHA * kt_field / (GAMMA * dt))
samples = []
for turn_index in range(200):
    total = np.zeros(spins)            # energy averaged over one turn
    for _ in range(per_turn):
        kick = noise_rms * rng.normal(size=(3, spins))
        m = rk4_step(m, dt, ALPHA * drive, ALPHA, BK, BD, kick)
        total += 0.5 * (BD * m[2]**2 - BK * m[0]**2)
    if turn_index >= 60:
        samples.append(total / per_turn)
spread_sim = np.std(samples)
# tolerance: finite sample, one-turn averaging and curvature of b(e)
assert abs(spread_sim / thermal_spread(e_hot) - 1) < 0.10
print(f"kT/(Ms V) at {TEMP:.0f} K = {kt_field*1e3:.3f} mT, well depth/kT = "
      f"{BK/2/kt_field:.1f}")
print(f"thermal energy spread at e = {e_hot*1e3:.0f} mT: simulated "
      f"{spread_sim*1e3:.2f} mT, formula {thermal_spread(e_hot)*1e3:.2f} mT")
print(f"same formula at e = -12.5 mT: {thermal_spread(-0.0125)*1e3:.2f} mT")

# --- other neglected effects, for the in-plane orbit at e = -12.5 mT
ASYM, STIFFNESS = 0.3, 13e-12          # rough efficiency asymmetry, J/m
plain = one_turn(section_angle(-0.0125))
skewed = one_turn(section_angle(-0.0125), asym=ASYM)
change = (skewed[3] / skewed[4]) / (plain[3] / plain[4]) - 1
density = ALPHA * plain[3] / plain[4] * DENSITY_PER_TESLA
oersted = const.mu_0 * density * math.sqrt(AREA / math.pi) / 2
exchange = 2 * STIFFNESS / MS * (math.pi / LONG)**2
print(f"efficiency eta/(1 + {ASYM} m.p): current changes by {change*100:.1f} %")
print(f"Oersted field at the edge = {oersted*1e3:.2f} mT")
print(f"exchange field of first nonuniform mode (A = {STIFFNESS*1e12:.0f} pJ/m)"
      f" = {exchange*1e3:.1f} mT")
print("ALL CHECKS PASSED")
```

Output:

```
Bk = 50 mT, Bd = 800 mT, alpha = 0.01, tilt = 20 deg
Ms = 800 kA/m, ellipse 100 x 50 nm, thickness 3 nm, eta = 0.4
gyromagnetic ratio = 176.09 rad/(ns T)
area = 3927 nm2, current per torque field = 0.07159 mA/mT
Orbit integration: e, loss integral, work integral, b, current, f
   -20.0 mT  7.8772e-04 T2 ns  1.6265e-03 T ns  4.843 mT  0.3467 mA  5.452 GHz
   -12.5 mT  2.0185e-03 T2 ns  4.0662e-03 T ns  4.964 mT  0.3554 mA  4.855 GHz
    -5.0 mT  3.3740e-03 T2 ns  6.5059e-03 T ns  5.186 mT  0.3713 mA  3.963 GHz
    20.0 mT  7.5742e-03 T2 ns  1.1248e-02 T ns  6.734 mT  0.4821 mA  6.289 GHz
   100.0 mT  1.1188e-02 T2 ns  8.8798e-03 T ns  12.600 mT  0.9021 mA  12.039 GHz
   300.0 mT  6.2148e-03 T2 ns  2.9599e-03 T ns  20.996 mT  1.5032 mA  20.111 GHz
in-plane onset: b = 4.789 mT, I = 0.3428 mA, J = 8.731e+06 A/cm2
separatrix from below: b = 5.587 mT, I = 0.4000 mA, J = 1.019e+07 A/cm2
separatrix from above: b = 3.837 mT, I = 0.2747 mA, J = 6.996e+06 A/cm2
energy maximum: b = 24.121 mT, I = 1.7269 mA, J = 4.398e+07 A/cm2
separatrix/onset current ratio, in-plane = 1.1666
shooting near e = -12.5 mT: current error -4.22e-04 (alpha 0.008), -1.06e-04 (0.004), ratio 3.97
shooting near e = 60.0 mT: current error 6.05e-04 (alpha 0.008), 1.51e-04 (0.004), ratio 4.00
multiplier (alpha 0.002, Bk 50 mT, e -12.5 mT): direct 0.99703, predicted 0.99704
multiplier (alpha 0.002, Bk 50 mT, e 60.0 mT): direct 0.97550, predicted 0.97551
multiplier (alpha 0.002, Bk 400 mT, e -100.0 mT): direct 1.00336, predicted 1.00336
time integration of 100 ns, alpha 0.01: I, mean e, f, f predicted, I predicted/I
  0.3531 mA  -14.28 mT  5.002 GHz  5.013 GHz  0.9994
  0.3600 mA  -9.92 mT  4.578 GHz  4.600 GHz  0.9991
  0.4821 mA  20.05 mT  6.280 GHz  6.294 GHz  1.0008
  0.7239 mA  60.17 mT  9.629 GHz  9.642 GHz  1.0012
  0.9790 mA  120.67 mT  13.093 GHz  13.108 GHz  1.0025
  0.3600 mA  6.30 mT  4.392 GHz  4.425 GHz  1.0001
escape from the well: first at I/I_onset = 1.13 (step 0.01); estimate 1.107 at e = -2.76 mT
after escape at I/I_onset = 1.20: mean mx = -0.999, mean mz = 0.000
kT/(Ms V) at 300 K = 0.439 mT, well depth/kT = 56.9
thermal energy spread at e = 100 mT: simulated 9.68 mT, formula 9.94 mT
same formula at e = -12.5 mT: 10.26 mT
efficiency eta/(1 + 0.3 m.p): current changes by -22.0 %
Oersted field at the edge = 2.01 mT
exchange field of first nonuniform mode (A = 13 pJ/m) = 32.1 mT
ALL CHECKS PASSED
```
